**Transient Peltier supercooling: dips and optimal pulse ratios**

The program solves the heat equation of a thermoelectric leg by finite volumes and eigenmodes after the current density jumps from its best steady value $j_0$ to $Pj_0$. Here $T_c$ is the steady cold-junction temperature, $Z$ the figure of merit, $L$ the leg length, $d$ the junction heat capacity expressed as a thickness of leg material, and $r$ the contact resistance times area. It asserts the steady optimum, the early $\sqrt t$ cooling and linear heating laws, and the closed solution for the dip with Peltier feedback. For an ideal junction it asserts that the dip grows over the tested ratios from 2 to 30 and stays below the computed limit, 33.6 K in the example. With junction heat capacity it asserts a finite best ratio that falls towards 3 as $d/L$ grows; the output shows 10.9 at $d/L=0.02$ and 3.00 at $d/L=100$. With contact resistance it compares the simulated optimum with the closed solution, and for a leg with small $ZT_c$ also with $P(P+1)=ST_c/(rj_0)$. It also asserts that the junction overshoots its old steady temperature after a pulse with $P=3$, by 7.9 K in the output.

## Check in Python

```python
"""Transient Peltier supercooling of a one-dimensional thermoelectric leg.

Result under test: after a current step from j0 (best steady value) to P*j0,
an ideal massless cold junction dips deeper for every larger P and saturates;
a finite best P needs junction heat capacity (heavy limit: P = 3) or contact
resistance r (weak feedback: P(P+1) = S*Tc/(r*j0)).

Symbols: S Seebeck coefficient, rho resistivity, kappa thermal conductivity,
c heat capacity per volume, L leg length, Th hot-end temperature, Tc steady
cold temperature, D = kappa/c, Z = S^2/(rho*kappa), d junction heat capacity
per area divided by c (an equivalent thickness of leg material).
The reference is a finite-volume heat equation solved by eigenmodes.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import erfcx

CELLS = 240


@dataclass(frozen=True)
class Leg:
    S: float = 200e-6
    rho: float = 1e-5
    kappa: float = 1.5
    c: float = 1.2e6
    L: float = 5e-3
    Th: float = 300.0
    r: float = 0.0
    d: float = 0.0

    @property
    def D(self):
        return self.kappa / self.c

    @property
    def Z(self):
        return self.S**2 / (self.rho * self.kappa)


def steady_optimum(leg):
    """Derived formula for the coldest steady state: (Tc, j0)."""
    z_eff = leg.S**2 / (leg.kappa * (leg.rho + 2 * leg.r / leg.L))
    Tc = (np.sqrt(1 + 2 * z_eff * leg.Th) - 1) / z_eff
    return Tc, leg.S * Tc / (leg.rho * leg.L + 2 * leg.r)


def assemble(leg, j_peltier, j_joule):
    """Finite volumes; the two currents can differ to separate the effects."""
    x = leg.L * (np.arange(CELLS + 1) / CELLS)**1.5
    dx = np.diff(x)
    g = leg.kappa / dx
    volume = np.r_[dx[0] / 2, (dx[:-1] + dx[1:]) / 2]
    mass = leg.c * volume
    mass[0] += leg.c * leg.d
    diag = g.copy()
    diag[1:] += g[:-1]
    diag[0] += leg.S * j_peltier
    off = -g[:-1]
    source = leg.rho * j_joule**2 * volume
    source[0] += leg.r * j_joule**2
    source[-1] += g[-1] * leg.Th
    return mass, diag, off, source


def steady_profile(leg, j_peltier, j_joule):
    _, diag, off, source = assemble(leg, j_peltier, j_joule)
    bands = np.zeros((3, CELLS))
    bands[0, 1:] = off
    bands[1] = diag
    bands[2, :-1] = off
    return solve_banded((1, 1), bands, source)


def evolve(leg, start, j_peltier, j_joule):
    """Return functions of time: junction temperature and full profile."""
    mass, diag, off, _ = assemble(leg, j_peltier, j_joule)
    final = steady_profile(leg, j_peltier, j_joule)
    root = np.sqrt(mass)
    rate, modes = eigh_tridiagonal(diag / mass, off / (root[:-1] * root[1:]))
    amplitude = modes.T @ (root * (start - final))
    weight = modes[0] * amplitude / root[0]

    def junction(t):
        t = np.atleast_1d(t)
        return final[0] + weight @ np.exp(-np.outer(rate, t))

    def profile(t):
        return final + modes @ (amplitude * np.exp(-rate * t)) / root

    return junction, profile


def simulated_dip(leg, P):
    """Largest drop below the steady junction temperature, and its time."""
    _, j0 = steady_optimum(leg)
    start = steady_profile(leg, j0, j0)
    junction, _ = evolve(leg, start, P * j0, P * j0)
    unit = leg.L**2 / leg.D
    logs = np.linspace(np.log(1e-6 * unit), np.log(3 * unit), 200)
    k = int(np.clip(np.argmin(junction(np.exp(logs))), 1, len(logs) - 2))
    best = minimize_scalar(lambda q: junction(np.exp(q))[0],
                           bounds=(logs[k - 1], logs[k + 1]),
                           method="bounded", options={"xatol": 1e-6})
    return start[0] - best.fun, np.exp(best.x)


def formula_dip(leg, P):
    """Derived semi-infinite solution: dip, time, Peltier part, Joule part."""
    Tc, j0 = steady_optimum(leg)
    eps = leg.r * j0 / (leg.S * Tc)

    def parts(log_root):
        u = np.exp(log_root)
        w = erfcx(u)
        cool = Tc * (1 - 1 / P) * (1 - eps * (P + 1)) * (1 - w)
        heat = (1 - 1 / P**2) * (2 * u / np.sqrt(np.pi) - 1 + w) / leg.Z
        return cool, heat

    best = minimize_scalar(lambda q: parts(q)[1] - parts(q)[0],
                           bounds=(-8, 2), method="bounded",
                           options={"xatol": 1e-8})
    cool, heat = parts(best.x)
    H = leg.S * P * j0 / leg.kappa
    return cool - heat, np.exp(2 * best.x) / (H**2 * leg.D), cool, heat


def best_ratio(leg, dip, upper=40.0):
    found = minimize_scalar(lambda P: -dip(leg, P)[0], bounds=(1.3, upper),
                            method="bounded", options={"xatol": 1e-3})
    return found.x, -found.fun


leg = Leg()
Tc, j0 = steady_optimum(leg)
contact = replace(leg, r=1e-9)

# Steady optimum, with and without contact resistance, by direct search.
for case in (leg, contact):
    T_formula, j_formula = steady_optimum(case)
    search = minimize_scalar(lambda j: steady_profile(case, j, j)[0],
                             bounds=(0.2 * j_formula, 3 * j_formula),
                             method="bounded", options={"xatol": 1.0})
    assert abs(search.fun - T_formula) < 0.02
    assert abs(search.x / j_formula - 1) < 0.01

print("S = %.0f uV/K, rho = %.0f uOhm m" % (leg.S * 1e6, leg.rho * 1e6))
print("kappa = %.2f W/(m K), c = %.2f MJ/(m^3 K)" % (leg.kappa, leg.c / 1e6))
print("L = %.1f mm, Th = %.1f K" % (leg.L * 1e3, leg.Th))
print("Z = %.4e 1/K, D = %.3e m^2/s" % (leg.Z, leg.D))
print("diffusion time L^2/D = %.2f s" % (leg.L**2 / leg.D))
print("steady Tc = %.2f K, Th-Tc = %.2f K" % (Tc, leg.Th - Tc))
print("Z*Tc = %.4f, j0 = %.4e A/m^2" % (leg.Z * Tc, j0))

# Early times: each effect alone. Feedback corrections are about one percent.
P = 3.0
t_early = 1e-3
start = steady_profile(leg, j0, j0)
peltier_only = start[0] - evolve(leg, start, P * j0, j0)[0](t_early)[0]
joule_only = evolve(leg, start, j0, P * j0)[0](t_early)[0] - start[0]
peltier_law = (2 * leg.S * (P - 1) * j0 * Tc
               * np.sqrt(t_early / (np.pi * leg.kappa * leg.c)))
joule_law = leg.rho * j0**2 * (P**2 - 1) * t_early / leg.c
assert abs(peltier_only / peltier_law - 1) < 0.03
assert abs(joule_only / joule_law - 1) < 0.03
print("P=3 after %.1f ms, each effect alone:" % (t_early * 1e3))
print(" Peltier drop: simulated %.4f K, law %.4f K"
      % (peltier_only, peltier_law))
print(" Joule rise: simulated %.5f K, law %.5f K" % (joule_only, joule_law))

# Ideal junction: closed solution against simulation, and monotonic growth.
print("Ideal junction: P, dip sim/formula/no feedback (K), time (s)")
previous = 0.0
for P in (2.0, 3.0, 5.0, 10.0, 30.0):
    dip_sim, time_sim = simulated_dip(leg, P)
    dip, time, cool, heat = formula_dip(leg, P)
    simple = leg.Z * Tc**2 / np.pi * (P - 1) / (P + 1)
    assert abs(dip_sim / dip - 1) < 0.01
    assert abs(time_sim / time - 1) < 0.03
    assert dip_sim > previous
    previous = dip_sim
    print(" %4.0f  %.2f / %.2f / %.2f  %.5f"
          % (P, dip_sim, dip, simple, time_sim))
limit = formula_dip(leg, 1e9)[0]
assert previous < limit
print("dip for P to infinity: %.2f K" % limit)
print(" same without feedback: %.2f K" % (leg.Z * Tc**2 / np.pi))
dip3, time3, cool3, heat3 = formula_dip(leg, 3.0)
print("P=3 at the minimum: Peltier -%.2f K, Joule +%.2f K" % (cool3, heat3))
print("P=3 coldest junction: %.2f K" % (Tc - dip3))
print("P=3 dip / saturation dip: %.3f" % (dip3 / limit))
print("P=3 sqrt(D t)/L at the minimum: %.3f"
      % (np.sqrt(leg.D * time3) / leg.L))

# Weak feedback: a leg with small Z*Tc checks the elementary dip and time.
weak = replace(leg, S=30e-6)
Tw, _ = steady_optimum(weak)
dip_weak, time_weak = simulated_dip(weak, 3.0)
simple_weak = weak.Z * Tw**2 / np.pi * 0.5
simple_time = weak.L**2 / (np.pi * weak.D * 16)
assert abs(dip_weak / simple_weak - 1) < 0.04
assert abs(time_weak / simple_time - 1) < 0.06
print("Weak leg: S = %.0f uV/K, Z*Tc = %.4f" % (weak.S * 1e6, weak.Z * Tw))
print(" P=3 dip: simulated %.4f K, simple %.4f K" % (dip_weak, simple_weak))
print(" P=3 time: simulated %.4f s, simple %.4f s" % (time_weak, simple_time))

# Return to j0 at the coldest moment of a P = 3 pulse.
_, t_min = simulated_dip(leg, 3.0)
profile_min = evolve(leg, start, 3 * j0, 3 * j0)[1](t_min)
after = evolve(leg, profile_min, j0, j0)[0]
times = np.geomspace(1e-3, 60.0, 2000)
values = after(times)
overshoot = values.max() - start[0]
assert overshoot > 0.5
assert abs(values[-1] - start[0]) < 0.05
print("After the P=3 pulse: overshoot %.2f K above Tc" % overshoot)
print(" reached %.2f s after the pulse" % times[np.argmax(values)])

# Junction heat capacity creates an optimum, which tends to P = 3.
print("Junction mass: d/L, best P, dip (K)")
ratios = []
for relative in (0.02, 0.1, 0.5, 2.0, 100.0):
    heavy = replace(leg, d=relative * leg.L)
    P_best, dip_best = best_ratio(heavy, simulated_dip)
    assert 1.5 < P_best < 38
    assert dip_best > simulated_dip(heavy, 40.0)[0]
    ratios.append(P_best)
    print(" %6.2f  %.2f  %.4f" % (relative, P_best, dip_best))
assert np.all(np.diff(ratios) < 0)
assert abs(ratios[-1] - 3) < 0.05
heavy_law = np.pi / 12 / 100.0 * leg.Z * Tc**2 * 2 / 16
assert abs(dip_best / heavy_law - 1) < 0.03
print("heavy-junction formula at d/L = 100, P=3: %.4f K" % heavy_law)

# Contact resistance creates an optimum without any junction mass.
print("Contact resistance r = %.1e Ohm m^2" % contact.r)
for name, case in (("main leg", contact), ("weak leg", replace(weak, r=1e-9))):
    T_case, j_case = steady_optimum(case)
    inverse_eps = case.S * T_case / (case.r * j_case)
    P_simple = (np.sqrt(1 + 4 * inverse_eps) - 1) / 2
    P_sim, dip_sim = best_ratio(case, simulated_dip)
    P_full, dip_full = best_ratio(case, formula_dip)
    assert abs(P_sim - P_full) < 0.15
    assert abs(dip_sim / dip_full - 1) < 0.01
    if name == "weak leg":
        assert abs(P_sim - P_simple) < 0.15
    print(" %s: Tc = %.2f K, S*Tc/(r*j0) = %.2f"
          % (name, T_case, inverse_eps))
    print("  best P: sim %.2f, full %.2f, no feedback %.2f"
          % (P_sim, P_full, P_simple))
    print("  dip at best P: %.3f K" % dip_sim)

print("OK")
```

Printed output:

```
S = 200 uV/K, rho = 10 uOhm m
kappa = 1.50 W/(m K), c = 1.20 MJ/(m^3 K)
L = 5.0 mm, Th = 300.0 K
Z = 2.6667e-03 1/K, D = 1.250e-06 m^2/s
diffusion time L^2/D = 20.00 s
steady Tc = 229.67 K, Th-Tc = 70.33 K
Z*Tc = 0.6125, j0 = 9.1868e+05 A/m^2
P=3 after 1.0 ms, each effect alone:
 Peltier drop: simulated 2.2156 K, law 2.2446 K
 Joule rise: simulated 0.05608 K, law 0.05626 K
Ideal junction: P, dip sim/formula/no feedback (K), time (s)
    2  12.17 / 12.18 / 14.92  0.54794
    3  17.87 / 17.87 / 22.39  0.29989
    5  23.32 / 23.32 / 29.85  0.12980
   10  28.08 / 28.09 / 36.63  0.03773
   30  31.63 / 31.66 / 41.89  0.00467
dip for P to infinity: 33.58 K
 same without feedback: 44.77 K
P=3 at the minimum: Peltier -32.26 K, Joule +14.39 K
P=3 coldest junction: 211.80 K
P=3 dip / saturation dip: 0.532
P=3 sqrt(D t)/L at the minimum: 0.122
Weak leg: S = 30 uV/K, Z*Tc = 0.0178
 P=3 dip: simulated 0.8378 K, simple 0.8443 K
 P=3 time: simulated 0.3941 s, simple 0.3979 s
After the P=3 pulse: overshoot 7.89 K above Tc
 reached 1.79 s after the pulse
Junction mass: d/L, best P, dip (K)
   0.02  10.85  23.3038
   0.10  5.76  14.8554
   0.50  3.80  6.1905
   2.00  3.23  2.0366
 100.00  3.00  0.0459
heavy-junction formula at d/L = 100, P=3: 0.0460 K
Contact resistance r = 1.0e-09 Ohm m^2
 main leg: Tc = 231.37 K, S*Tc/(r*j0) = 52.00
  best P: sim 6.77, full 6.78, no feedback 6.73
  dip at best P: 19.497 K
 weak leg: Tc = 297.45 K, S*Tc/(r*j0) = 52.00
  best P: sim 6.73, full 6.73, no feedback 6.73
  dip at best P: 0.901 K
OK
```
